# Volume Dependence of Ionic Permittivity at Fixed Mode Charge

The static permittivity of a high-k oxide owes much of its size to ions that move in the applied field. Expanding the crystal usually changes the stiffness of that motion, and it always changes the volume over which the resulting dipole is spread. This problem separates the two effects and applies the result to a gate film.

The crystal has fluorite structure, with one metal ion of mass $M$ and two oxygen ions of mass $m$ in a primitive cell of volume $V$. The Born charges, in units of the elementary charge $e$, are $Z$ for the metal and $-Z/2$ for each oxygen, so the cell is neutral. A Born charge gives the dipole per unit displacement at zero macroscopic field. Until part (h), the volume changes without a change of shape. SI units are used in the derivation, and permittivities are relative to $\varepsilon_0$.

## (a) The ionic permittivity of one polar mode

**Let the metal sublattice move against the oxygens along the field. Find the static ionic contribution $\Delta\varepsilon$ to the permittivity in terms of the frequency $\omega$ of this motion.**

Let $u_M$ and $u_O$ be the displacements of the metal and of both oxygens, and let $u=u_M-u_O$. The centre of mass is at rest, so $Mu_M+2mu_O=0$. Hence

$$
u_M=\frac{2m}{M+2m}\,u,\qquad u_O=-\frac{M}{M+2m}\,u .
$$

The kinetic energy per cell is

$$
\frac12M\dot u_M^2+\frac12(2m)\dot u_O^2
=\frac12\,\frac{M(2m)^2+2mM^2}{(M+2m)^2}\,\dot u^2
=\frac12\mu\dot u^2,\qquad \mu=\frac{2mM}{M+2m}.
$$

The dipole per cell is $Zeu_M+2(-Z/2)eu_O=Zeu$. Thus $Z$ is the mode charge belonging to the coordinate $u$ and the mass $\mu$.

For small displacements in a fixed macroscopic field $E$, the part of the energy per cell that depends on $u$ is

$$
F(u)=\frac12\mu\omega^2u^2-ZeuE .
$$

Here $\omega$ is the transverse optical frequency, because the restoring force is defined at zero macroscopic field. A longitudinal wave produces its own macroscopic field and has an extra restoring force, so its frequency must not be used here.

For $\omega^2>0$ the equilibrium displacement follows from $\partial F/\partial u=0$:

$$
\mu\omega^2u-ZeE=0\quad\Longrightarrow\quad u=\frac{ZeE}{\mu\omega^2}.
$$

Polarization is dipole moment per volume, so the ionic polarization is $P_{\rm ion}=Zeu/V$. Dividing by $\varepsilon_0E$ gives

$$
\boxed{\Delta\varepsilon=\frac{Z^2e^2}{\varepsilon_0V\mu\omega^2}}
$$

The electrons add $\varepsilon_0(\varepsilon_\infty-1)E$ to the polarization. The total static permittivity is therefore $\varepsilon_s=\varepsilon_\infty+\Delta\varepsilon$.

## (b) The logarithmic volume derivative

**Define the mode Grüneisen parameter by $\gamma=-d\ln\omega/d\ln V$. Hold $Z$ fixed and find $d\ln\Delta\varepsilon/d\ln V$. When does expansion raise the ionic permittivity?**

The logarithm of the result in (a) is

$$
\ln\Delta\varepsilon=2\ln Z-\ln V-\ln\mu-2\ln\omega+\ln(e^2/\varepsilon_0).
$$

The mode charge is fixed by assumption. The mass $\mu$ is fixed because the ions and their displacement pattern do not change. The remaining terms give

$$
\frac{d\ln\Delta\varepsilon}{d\ln V}
=-1-2\frac{d\ln\omega}{d\ln V}
=-1-2(-\gamma),
$$

and therefore

$$
\boxed{\frac{d\ln\Delta\varepsilon}{d\ln V}=2\gamma-1}
$$

The $-1$ is the explicit cell-volume factor. It comes from $P=Zeu/V$ and is present even if the frequency does not move. The $2\gamma$ comes from the force constant $K=\mu\omega^2$, for which $d\ln K/d\ln V=-2\gamma$.

Expansion raises $\Delta\varepsilon$ when $\gamma>1/2$, that is, when $K$ falls faster than $1/V$. At $\gamma=1/2$ the larger displacement and the larger cell compensate to first order. At $\gamma=0$ each cell keeps the same dipole, and $\Delta\varepsilon$ falls as $1/V$.

## (c) Finite volume changes and the approach to an instability

**Integrate the result for a general $\gamma(V)$ and for constant $\gamma$. Then let $\omega^2$ fall linearly with volume. How does the permittivity behave?**

Integrating from a reference volume $V_0$ to $V$ gives

$$
\frac{\Delta\varepsilon(V)}{\Delta\varepsilon_0}
=\frac{V_0}{V}\exp\left[2\int_{V_0}^{V}\gamma(V')\,\frac{dV'}{V'}\right].
$$

For constant $\gamma$ the integral is $\gamma\ln(V/V_0)$, so

$$
\Delta\varepsilon(V)=\Delta\varepsilon_0\left(\frac{V}{V_0}\right)^{2\gamma-1}.
$$

This law stays finite at every finite volume and cannot describe a mode whose frequency reaches zero. For such a mode, let $x=V/V_0-1$ and take the simplest softening law,

$$
\omega^2=\omega_0^2(1-2\gamma_0x),\qquad \gamma_0>0 .
$$

Since $d\ln V=dx/(1+x)$, its Grüneisen parameter is

$$
\gamma(x)=-\frac12(1+x)\frac{d\ln\omega^2}{dx}
=\frac{\gamma_0(1+x)}{1-2\gamma_0x}.
$$

It equals $\gamma_0$ at $x=0$ and grows without limit as $x$ approaches $1/(2\gamma_0)$ from below. Putting $V=V_0(1+x)$ and this $\omega^2$ into (a) gives

$$
\Delta\varepsilon=\frac{\Delta\varepsilon_0}{(1+x)(1-2\gamma_0x)} .
$$

The volume factor stays finite at the instability, while the softening factor diverges. Close to that point the harmonic model itself fails in any fixed nonzero field: the displacement is no longer small, and higher powers of $u$ must be kept in the energy.

For small $x$ the two laws can be compared by expansion:

$$
(1+x)^{2\gamma_0-1}=1+(2\gamma_0-1)x+(2\gamma_0-1)(\gamma_0-1)x^2+\ldots,
$$

$$
\frac{1}{(1+x)(1-2\gamma_0x)}=1+(2\gamma_0-1)x+(4\gamma_0^2-2\gamma_0+1)x^2+\ldots
$$

The linear terms agree, as they must for equal $\gamma$ at $V_0$. The difference starts at $(2\gamma_0^2+\gamma_0)x^2$. If $\omega^2$ falls linearly, a mode with larger $\gamma_0$ therefore leaves the range of the power law sooner. For another softening law the size of the $x^2$ term must be found separately.

## (d) Pressure and total permittivity

**Express the result as a pressure coefficient, and find the volume derivative of the total permittivity.**

The bulk modulus is $B=-V\,dp/dV$, so $d\ln V=-dp/B$. Hence

$$
\frac{d\ln\Delta\varepsilon}{dp}=-\frac{2\gamma-1}{B}.
$$

For $\gamma>1/2$, compression lowers the ionic permittivity. For the total,

$$
\frac{d\varepsilon_s}{d\ln V}=(2\gamma-1)\Delta\varepsilon+\frac{d\varepsilon_\infty}{d\ln V}.
$$

If $\varepsilon_\infty$ is held fixed, the relative slope of $\varepsilon_s$ is $(2\gamma-1)\Delta\varepsilon/\varepsilon_s$. It is smaller in magnitude than that of $\Delta\varepsilon$, because part of the permittivity does not respond.

## (e) Several modes: which charge is fixed?

**A crystal of lower symmetry has several non-degenerate modes polar along the field. Find the volume slope first at fixed mode charges, then at fixed Born charges. Are the two the same?**

Let $\kappa$ label one atom and one Cartesian direction of its motion. The Born charge $Z_\kappa$ is the dipole along the field per unit of this displacement, in units of $e$, and $M_\kappa$ is the mass of the atom. Define $q_\kappa=Z_\kappa/\sqrt{M_\kappa}$. The dynamical matrix $D$ has normalized eigenvectors $\mathbf e_m$ and eigenvalues $\omega_m^2$. The mass-weighted mode charge is $s_m=\mathbf q\cdot\mathbf e_m$. Each mode responds as in (a), with unit mass and charge $s_m$:

$$
\Delta\varepsilon=\frac{e^2}{\varepsilon_0V}S,\qquad
S=\sum_m\frac{s_m^2}{\omega_m^2}=\mathbf q^{T}D^{-1}\mathbf q .
$$

Uniform translations are left out of the sum and of the inverse. They carry no dipole because the cell is neutral.

At fixed $s_m$, each term of $S$ has logarithmic slope $2\gamma_m$. With the shares $w_m=(s_m^2/\omega_m^2)/S$,

$$
\left.\frac{d\ln\Delta\varepsilon}{d\ln V}\right|_{s}=-1+2\sum_mw_m\gamma_m .
$$

At fixed Born charges $\mathbf q$ is constant, but the eigenvectors may rotate as the volume changes, and then the $s_m$ change. Write $D'=dD/d\ln V$. Differentiating $DD^{-1}=1$ gives $dD^{-1}/d\ln V=-D^{-1}D'D^{-1}$, so

$$
\frac{dS}{d\ln V}=-\mathbf q^{T}D^{-1}D'D^{-1}\mathbf q
=-\sum_{m,n}\frac{s_mD'_{mn}s_n}{\omega_m^2\omega_n^2}.
$$

For normalized eigenvectors $D'_{mm}=d\omega_m^2/d\ln V=-2\gamma_m\omega_m^2$. The diagonal terms therefore reproduce $2\sum_mw_m\gamma_m$ after division by $S$. The off-diagonal terms remain:

$$
\left.\frac{d\ln\Delta\varepsilon}{d\ln V}\right|_{Z_\kappa}
=-1+2\sum_mw_m\gamma_m+R,\qquad
R=-\frac1S\sum_{m\ne n}\frac{s_mD'_{mn}s_n}{\omega_m^2\omega_n^2}.
$$

The two conditions differ by the rotation term $R$.

A periodic chain with three atoms per cell shows that $R$ need not be small. In dimensionless units its charges are $1,-2,1$ and its masses $3,1,2$. The springs between atoms 1–2, 2–3 and 3–1 are $1$, $1.6$ and $0.7$, and they weaken as $V^{-2}$, $V^{-5}$ and $V^{-9}$. The two polar modes have shares $0.094$ and $0.906$ and Grüneisen parameters $2.96$ and $2.10$, with weighted mean $2.18$. At fixed mode charges the slope is $2(2.18)-1=3.36$. The rotation term is $-0.77$, which predicts $2.59$ at fixed Born charges. Solving the force balance of the chain directly at two neighbouring volumes gives the same $2.59$.

In fluorite $R$ vanishes by symmetry. Inversion about the metal site exchanges the two oxygens. Along one axis, the motion of oxygen against oxygen is even under this inversion and carries no dipole. The odd motions form a two-dimensional space that contains the uniform translation. One direction orthogonal to it is left, the motion of metal against oxygens, and it cannot rotate. For this structure, fixed Born charges and a fixed mode charge are the same condition.

## (f) A test on a crystal with known forces

**Does the slope in (b) agree with a direct calculation in which $\gamma$ is not an input?**

Take a fluorite crystal of rigid ions with charges $+4$ and $-2$. They interact by Coulomb forces and by a metal–oxygen repulsion proportional to $e^{-r/\rho}$, with $\rho=0.30$ Å. The cell volume is $0.03277\ \mathrm{nm^3}$, the masses are $178.5$ and $16.0$ u, and the repulsion strength is set so that the pressure vanishes at this volume. The ions have no electronic polarizability, so this is a test of the derivation and not a description of HfO$_2$.

The permittivity is obtained by letting the ions relax in a small field, and the frequency separately by diagonalizing the dynamical matrix. At the reference volume, relaxation gives $\Delta\varepsilon=4.677$, and the formula in (a) agrees with it to within two parts in ten thousand. Frequencies at neighbouring volumes give $\gamma=2.201$, hence $2\gamma-1=3.402$. The slope of the relaxed permittivity is also $3.402$. Without the cell-volume factor the prediction would have been $4.402$.

The energy of the same crystal gives $B=385.6$ GPa, so (d) predicts $-3.402/385.6=-0.88\%$ per GPa. The relaxed permittivity, followed against the pressure computed from the energy, has this slope.

For a volume increase of 2%, relaxation gives a ratio of $1.0717$, while constant $\gamma$ gives $1.0697$. By the integral in (c), the larger ratio means that the average $\gamma$ over this interval exceeds its value at $V_0$.

## (g) A gate film

**A 3.0 nm high-k film lies on 0.5 nm of SiO$_2$ with permittivity 3.9. Find the effect of volume changes of $-2\%$ and $+2\%$ on $\Delta\varepsilon$ and on the equivalent oxide thickness.**

Round parameters in the rough regime of cubic HfO$_2$ are used: lattice constant $0.508$ nm, $Z=5.6$, wavenumber $280\ \mathrm{cm^{-1}}$, $\varepsilon_\infty=5.0$ and $B=200$ GPa. The value $\gamma=3.0$ is chosen and held constant.

The cell volume is $(0.508\ \mathrm{nm})^3/4=0.03277\ \mathrm{nm^3}$, and the mode mass is $178.5\times32.0/210.5=27.1$ u. With $\omega=5.274\times10^{13}$ rad/s, the force constant is $\mu\omega^2=125.3$ N/m. Thus

$$
\Delta\varepsilon_0=\frac{(5.6\times1.602\times10^{-19})^2}
{(8.854\times10^{-12})(3.277\times10^{-29})(125.3)}=22.1 ,
$$

and $\varepsilon_s=27.1$. The exponent is $2(3.0)-1=5$, so

$$
\Delta\varepsilon(+2\%)=22.13\times1.02^5=24.4,\qquad
\Delta\varepsilon(-2\%)=22.13\times0.98^5=20.0 .
$$

The wavenumber moves to $264$ and $297\ \mathrm{cm^{-1}}$ respectively. On expansion $\Delta\varepsilon$ rises by 10.4%. Omitting the cell-volume factor would give $22.13\times1.02^6=24.9$, a rise of 12.6%.

The equivalent oxide thickness (EOT) is the thickness of SiO$_2$ with the same capacitance per area. For layers in series,

$$
\mathrm{EOT}=0.5\ \mathrm{nm}+\frac{3.9\,t}{\varepsilon_s},\qquad
t=3.0\ \mathrm{nm}\,(1+x)^{1/3}.
$$

The cube root keeps the number of atomic layers fixed during isotropic expansion. With the SiO$_2$ layer and $\varepsilon_\infty$ also held fixed, the EOT is $0.965$, $0.931$ and $0.900$ nm at $-2\%$, $0$ and $+2\%$.

The 10.4% rise of $\Delta\varepsilon$ becomes a 3.5% rise of stack capacitance. The constant $\varepsilon_\infty$, the thicker film and the series SiO$_2$ layer all dilute it. If the channel adds the equivalent of 0.4 nm of SiO$_2$ in series, the gain is 2.4%.

The pressure coefficient is $-5/200=-2.5\%$ per GPa. A 2% expansion in volume is only about 0.7% in length, but in linear elasticity it corresponds to a pressure of $-4$ GPa, which is a large tension.

## (h) What a real film changes

**Which neglected effects matter for these numbers?**

*Frequency law.* If $\omega^2$ falls linearly with the same initial $\gamma$, the rise at $+2\%$ is 11.4% instead of 10.4%. The instability then lies at $x=1/6$, or 16.7%.

*Charges.* If $Z$ depends on volume with $\zeta=d\ln Z/d\ln V$, the term $2\ln Z$ in (b) adds $2\zeta$ to the slope. A trial value $\zeta=0.3$ adds 1.2% at $+2\%$ volume. For $\varepsilon_\infty$, a Clausius–Mossotti estimate with fixed polarizability per cell gives a fall of $0.18$, against a rise of $2.30$ in $\Delta\varepsilon$. Neither the sign nor the size of $\zeta$ is fixed by the trial value. In the same point-polarizability picture the Born charge carries the local-field factor $(\varepsilon_\infty+2)/3$. The fall of $\varepsilon_\infty$ then gives $\zeta\approx-1.3$ and lowers $\Delta\varepsilon$ by the factor $(6.82/7)^2=0.95$ at the given $\gamma$. The real $\zeta$ has to be computed for the material.

*Temperature.* Let $\omega$ refer to 300 K. Heating to 400 K with a linear expansion coefficient of $6\times10^{-6}$ per K raises $\Delta\varepsilon$ by 0.9% through the volume. Vibrations also change the frequency at fixed volume. Suppose the restoring force is $Ku(1+u^2/\ell^2)$. Its derivative, averaged over the vibration, is $K(1+3\langle u^2\rangle/\ell^2)$. With a chosen $\ell=0.05$ nm and $\langle u^2\rangle$ of a single quantum oscillator, the same heating lowers $\Delta\varepsilon$ by 1.2% to first order in $1/\ell^2$, and by about 1.0% when this oscillator is solved exactly. The near cancellation depends on the choice of $\ell$. It does show that a $\gamma$ inferred from heating alone can be badly wrong.

*Field.* At 0.8 V across the stack, the film carries 1.2 MV/cm and moves the ions by about $0.0009$ nm. With the same $\ell$, the nonlinearity lowers the small-signal $\Delta\varepsilon$, which is the slope of $P_{\rm ion}/\varepsilon_0$ against $E$, by $3u^2/\ell^2$, or 0.09%. The SiO$_2$ layer carries 8.6 MV/cm, close to the rough 10 MV/cm scale of oxide breakdown. Breakdown and tunnelling limit the voltage, but they do not enter the lattice permittivity derived here.

*Clamping.* This correction can exceed those for the frequency law, temperature and field. A film on a substrate is strained in its plane and free to relax along its normal, so its shape changes. For a Poisson ratio of 0.30, a 2% volume increase needs an in-plane strain of 1.77%, while the film contracts along its normal. Imposing the same proportion of normal to in-plane strain on the rigid-ion crystal of (f) gives an out-of-plane slope of $4.83$ instead of the hydrostatic $3.40$. The Poisson ratio is assumed here, not derived from that crystal's own elastic constants, so its normal is not free of stress, and $4.83$ only illustrates the size of the effect. In a linear estimate for 2%, the rise is 9.6% instead of 6.7%. With the crystal's own elastic constants, which correspond to a Poisson ratio near 0.23, the normal is free of stress, the slope is about $4.4$ and the rise about 8.7%. Volume alone does not determine the response of a clamped film. The ratio of these figures belongs to that crystal and should not be carried over to HfO$_2$.

Real HfO$_2$ gate films are often amorphous, monoclinic or of mixed phase, with a permittivity of roughly 20, so the model's 27 is on the high side. Their many polar modes bring in the mode average and the rotation term of (e). A change of $\gamma$ by one unit changes $\Delta\varepsilon$ at $+2\%$ volume by a factor $1.02^2$, or 4%. This exceeds the corrections for the frequency law, temperature and field, but the volume dependence of the charge and clamping can be of similar size. For a particular film, $\gamma$, $\zeta$ and the response to shape must therefore be found for its actual phase and strain. The numerical output below lists the main values used here.

## Computed values

```
TEST CRYSTAL charges +4,-2; repulsion length 0.30 angstrom
  polar wavenumber 435.1 cm^-1
  ionic permittivity from field relaxation 4.6770
  gamma from frequencies 2.2009
  2 gamma - 1 = 3.4017; slope from field relaxation 3.4017
  bulk modulus 385.6 GPa
  d ln(delta_eps)/dp -0.8822 % per GPa
  +2% volume: relaxed ratio 1.0717, constant-gamma ratio 1.0697
  clamped film (Poisson 0.30): out-of-plane slope 4.826
CHAIN WITH TWO POLAR MODES (dimensionless)
  mode shares 0.0944, 0.9056
  mode gammas 2.9561, 2.0995; mean 2.1803
  slope at fixed mode charges 3.3607
  rotation term -0.7681; slope at fixed Born charges 2.5926
EXAMPLE INPUTS (round values, regime of cubic HfO2)
  lattice constant 0.508 nm; cell volume 0.03277 nm^3
  masses 178.5 and 16.0 u; mode mass 27.135 u
  mode charge 5.6 e; wavenumber 280 cm^-1; gamma 3.0
  eps_inf 5.0; bulk modulus 200 GPa
  film 3.0 nm; SiO2 0.5 nm, permittivity 3.9
EXAMPLE RESULTS
  omega 5.2742e+13 rad/s; force constant 125.34 N/m
  exponent 2 gamma - 1 = 5.0
  volume -2%: 297.50 cm^-1, delta_eps 20.005, total 25.005, EOT 0.9648 nm
  volume +0%: 280.00 cm^-1, delta_eps 22.132, total 27.132, EOT 0.9312 nm
  volume +2%: 263.85 cm^-1, delta_eps 24.435, total 29.435, EOT 0.9001 nm
  +2%, volume factor forgotten: delta_eps 24.924
  d ln(delta_eps)/dp -2.50 % per GPa
  pressure for +2% volume, linear estimate -4.0 GPa
NEGLECTED EFFECTS (changes of delta_eps unless stated)
  main effect of +2% volume +10.41 %
  linear softening of omega^2 instead: +11.41 %
  linear-softening instability at volume change +16.7 %
  mode charge slope 0.3, +2% volume: +1.20 %
  eps_inf at fixed polarizability, +2% volume: -0.178 (absolute)
  expansion 300 to 400 K, 6e-06 per K linear: +0.90 %
  rms mode amplitude at 300 K 0.00615 nm
  anharmonic 300 to 400 K, length 0.05 nm: -1.18 %
  at 0.8 V: film 1.23 MV/cm, SiO2 8.59 MV/cm
  ion shift 0.000884 nm; field nonlinearity -0.094 %
  stack capacitance, +2% volume: +3.46 %
  with 0.4 nm channel thickness in series: +2.39 %
  clamped film, +2% volume needs in-plane strain +1.77 %
  test crystal, linear in ln V, +2%: hydrostatic +6.7 %, clamped +9.6 %
```
